# Appendix: Elastic transport and the one-third suppression

A diffusive wire between two large leads carries shot noise one third as large as that of uncorrelated electrons. One assumption behind this value is that each electron keeps its energy while it crosses the wire. This appendix locates that assumption in the derivation, derives the first correction when electrons exchange energy, and evaluates it for a model multiwall carbon nanotube serving as an interconnect.

## Conventions and premises

The wire has length $L$, conductance $G$ and position coordinate $s=x/L$ between 0 and 1. The lead at $s=0$ has its chemical potential higher by $eV>0$ than the lead at $s=1$. Energies are total energies, counted from the lower chemical potential; $\varepsilon=E/eV$ is the scaled energy. The spectral density $S$ is one-sided, so that equilibrium noise is $4kTG$, and the Fano factor is $F=S/(2eI)$ with $I=GV$.

The premises are these:

- The mean free path is much shorter than $L$, and many channels conduct. Quantum-interference corrections are left out.
- The diffusion coefficient $D$ and the density of states do not depend on energy or position.
- The contacts add no resistance, and the frequency is low enough for the current to be uniform along the wire.
- Elastic scattering sets the resistance. Collisions between electrons conserve their number, energy and total momentum, and therefore add no current source of their own.

## Where the assumption enters

Let $\delta J(x)$ be the random current source due to elastic scattering. The current fluctuation is the sum of $\delta J$, a diffusion term and a drift term. The last two are gradients of quantities whose fluctuations vanish at the leads, so averaging over the wire removes them:

$$\delta I=\frac1L\int_0^L \delta J(x)\,dx .$$

In the Boltzmann–Langevin description the sources at different positions are uncorrelated, and their strength is $4GL\int f(1-f)\,dE$, where $f$ is the local occupation. Hence

$$S=4G\int_0^1 ds\int dE\, f(1-f). \tag{A1}$$

Equation (A1) holds with or without energy exchange under the stated premises. The assumption enters in the next step, the choice of $f$. The stationary kinetic equation is

$$\frac{D}{L^2}\frac{\partial^2 f}{\partial s^2}+\mathcal J[f]=0, \tag{A2}$$

where $\mathcal J[f]$ is the rate of change of $f$ due to energy-exchanging collisions. Elastic transport means $\mathcal J=0$. Each energy then diffuses separately, and $f$ is a linear mixture of the lead distributions, $f=(1-s)f_L+sf_R$. Inserting this in (A1) gives, for leads at temperature $T$,

$$S=\frac{2G}{3}\left[4kT+eV\coth\frac{eV}{2kT}\right].$$

From here on the leads are at zero temperature. The elastic solution $f_0$ is then 1 for $\varepsilon<0$, $1-s$ for $0<\varepsilon<1$, and 0 for $\varepsilon>1$. Only the middle range, called the window below, contributes:

$$F_0=2\int_0^1 s(1-s)\,ds=\frac13 .$$

## The first correction for a general collision term

Write $f=f_0+\delta f$. To first order in the collision rate,

$$\frac{\partial^2\delta f}{\partial s^2}=-\frac{L^2}{D}\mathcal J[f_0],\qquad \delta F=2\int_0^1ds\int d\varepsilon\,(1-2f_0)\,\delta f,$$

with $\delta f=0$ at both leads. It is not necessary to solve for $\delta f$. Define $w(\varepsilon,s)$ by $\partial^2w/\partial s^2=1-2f_0$ with $w=0$ at both ends. Two integrations by parts give

$$\delta F=-\frac{2L^2}{D}\int_0^1ds\int d\varepsilon\; w\,\mathcal J[f_0]. \tag{A3}$$

The function $w$ takes one form in each energy range:

| energy | $1-2f_0$ | $w$ |
|---|---|---|
| $\varepsilon<0$ | $-1$ | $s(1-s)/2$ |
| $0<\varepsilon<1$ | $2s-1$ | $s(1-s)(1-2s)/6$ |
| $\varepsilon>1$ | $1$ | $-s(1-s)/2$ |

Within each range $w$ does not depend on energy. The correction therefore depends only on how many electrons the collisions move between ranges. Let $r_e(s)$ be the rate, integrated over $\varepsilon$, at which states above the window fill, and $r_h(s)$ the rate at which states below it empty. Both are non-negative, because $f_0$ is 0 above and 1 below. Number conservation fixes the net rate into the window as $r_h-r_e$. Equation (A3) becomes

$$\delta F=\frac{L^2}{D}\int_0^1ds\;s(1-s)\left[r_h+r_e-\frac{1-2s}{3}(r_h-r_e)\right]. \tag{A4}$$

The bracket is at least $\tfrac23(r_h+r_e)$. To first order, collisions between electrons thus cannot lower the noise, and they raise it as soon as they populate states outside the window.

A zero-temperature bath that can only absorb energy acts differently. It cannot lift electrons above the window, and the states below the window are already full, so $r_e=r_h=0$ and the first-order correction vanishes. If this bath leaves the resistance unchanged, number conservation gives $\int_0^1\delta f\,d\varepsilon=0$ at each $s$, and the term linear in $\delta f$ drops out of (A1):

$$F=\frac13-2\int_0^1ds\int_0^1d\varepsilon\,(\delta f)^2 .$$

The sign of a deviation from one third thus distinguishes these two kinds of energy exchange within the present premises.

## A relaxation-time model for electron collisions

A number for $\delta F$ requires a definite collision term. Take

$$\mathcal J[f]=-\frac{f-g}{\tau},$$

where $\tau$ is a constant and $g$ is the local Fermi function with the same number and energy as $f$. With

$$\lambda=\frac{L^2}{D\tau},$$

equation (A2) reads $\partial^2f/\partial s^2=\lambda(f-g)$.

The conservation laws determine $g$ for every $\lambda$. Measured from the filled states below $\varepsilon=0$, the number $\int[f-\theta(-\varepsilon)]\,d\varepsilon$ and the energy $\int\varepsilon[f-\theta(-\varepsilon)]\,d\varepsilon$ both have zero second derivative in $s$; here $\theta$ is the unit step. Their values at the leads make them $1-s$ and $(1-s)/2$. A Fermi function with scaled chemical potential $m$ and scaled temperature $t=kT_e/eV$ has number $m$ and energy $m^2/2+\pi^2t^2/6$. Therefore

$$m=1-s,\qquad t=\frac{\sqrt{3s(1-s)}}{\pi}. \tag{A5}$$

The rates needed in (A4) are integrals over the tails of $g$:

$$\tau r_e=\int_1^\infty g\,d\varepsilon=t\ln\!\left(1+e^{-s/t}\right),\qquad
\tau r_h=\int_{-\infty}^0(1-g)\,d\varepsilon=t\ln\!\left(1+e^{-(1-s)/t}\right).$$

Exchanging $s$ and $1-s$ exchanges $r_e$ and $r_h$, so the integral can be written with $r_e$ alone:

$$\delta F=C\lambda,\qquad C=\frac43\int_0^1 s(1-s)(2-s)\,t\ln\!\left(1+e^{-s/t}\right)ds .$$

The substitution $s=\sin^2\vartheta$ gives

$$C=\frac{8}{\sqrt3\,\pi}\int_0^{\pi/2}\sin^4\vartheta\cos^4\vartheta\,(1+\cos^2\vartheta)\,\ln\!\left(1+e^{-\pi\tan\vartheta/\sqrt3}\right)d\vartheta .$$

Numerically, $C=$ 0.0147. The first correction is thus

$$F=\frac13+C\,\frac{L^2}{D\tau}+O(\lambda^2). \tag{A6}$$

The bias has dropped out because $\tau$ was taken as constant. If $\tau$ varies with bias, its value at the chosen bias belongs in (A6), provided that it remains independent of position and energy.

The next term is negative. Write $f=f_0+\lambda f_1+\lambda^2f_2+\dots$, so that $\partial^2f_1/\partial s^2=f_0-g$ and $\partial^2f_2/\partial s^2=f_1$. The coefficient of $\lambda^2$ in $F$ is

$$2\int_0^1ds\int d\varepsilon\,\left(wf_1-f_1^2\right).$$

Here $f_1$ is negative below the window and positive above it, and it integrates to zero over energy. The values of $w$ in the table then make the integral of $wf_1$ negative, by the same comparison as in (A4). The linear formula therefore overestimates the rise at this order.

In the opposite limit, $\lambda\to\infty$, the occupation becomes $g$. Since $\int g(1-g)\,d\varepsilon=t$, equation (A1) gives

$$F_\infty=2\int_0^1t\,ds=\frac{\sqrt3}{4},$$

or 0.433. Equation (A6) describes the start of the rise from one third toward this value.

## Size in a multiwall nanotube

Consider a multiwall nanotube of length 1 µm at a bias of 1 mV. All conducting shells together are treated as one diffusive wire. Its parameters are assumed: a diffusion coefficient $D=$ 1000 cm²/s, a collision time $\tau=$ 20 ps and a resistance of 2000 Ω. The resistance corresponds to a conductance of 12.9 $e^2/h$.

The time scale $L^2/D$ is 10.0 ps, which gives $\lambda=$ 0.500. Equation (A6) then yields

- a correction $\delta F=$ 0.00734, or 2.2 percent of one third;
- a Fano factor $F=$ 0.3407, compared with 0.3333 for elastic transport.

The current is 0.500 µA. Elastic transport gives $S=$ 5.34 × 10⁻²⁶ A²/Hz, and the first correction adds 1.18 × 10⁻²⁷ A²/Hz.

The size of the neglected higher orders follows from solving $\partial^2f/\partial s^2=\lambda(f-g)$ without expansion. The table uses finite differences with 30 intervals in $s$ and 150 equal energy cells from $\varepsilon=-2$ to $\varepsilon=3$. The parameters $D$ and $\tau$ are kept fixed while the length changes.

| length (µm) | $\lambda$ | $\delta F$, first order | $\delta F$, full model |
|---|---|---|---|
| 0.5 | 0.125 | 0.0018 | 0.0018 |
| 1.0 | 0.500 | 0.0073 | 0.0068 |
| 2.0 | 2.00 | 0.029 | 0.022 |

The first-order correction grows as the square of the length, so doubling the tube quadruples it. For the model tube of 1 µm, energy exchange raises the Fano factor by less than one twentieth of its elastic value. The one-third result thus survives to that accuracy even though $\tau$ is only 2.0 times $L^2/D$. The small coefficient $C$ accounts for this: collisions change the noise at first order only through electrons and holes placed outside the window, and the leads hold $\delta f$ at zero at both ends.